# Angle between ferroelastic variants joined on a diagonal plane in hafnia: a numerical check

```python
"""
Angle between two ferroelastic variants that share a diagonal plane.

Result under test: a rectangular cell with edges a > b, joined along its
diagonal to a variant with the edges interchanged, has long edges meeting at
90 degrees - delta, where tan(delta/2) = (a - b)/(a + b).

a, b   : edge lengths in the plane normal to the wall's common third edge
delta  : departure from ninety degrees (radians inside the program)
U1, U2 : edge matrices of the unrotated variants
The cells are free to rotate and unstrained unless stated otherwise.
"""
import numpy as np
from scipy.optimize import brentq
from scipy.constants import e as elementary_charge

a, b = 5.24, 5.06                    # angstrom
deg = np.degrees


def departure(long_edge, short_edge):
    return 2 * np.arctan((long_edge - short_edge) / (long_edge + short_edge))


def rotation(angle):
    c, s = np.cos(angle), np.sin(angle)
    return np.array([[c, -s], [s, c]])


def angle_between(u, v):
    return np.arccos(u @ v / np.linalg.norm(u) / np.linalg.norm(v))


delta = departure(a, b)
U1, U2 = np.diag([a, b]), np.diag([b, a])


# Independent road: rotate variant 2 by a small angle until lattice points with
# equal step counts in the two variants coincide along a line.
def compatibility(angle):
    return np.linalg.det(rotation(angle) @ U2 - U1)


root_minus = brentq(compatibility, -0.2, 0.0, xtol=1e-14)
root_plus = brentq(compatibility, 0.0, 0.2, xtol=1e-14)
assert abs(root_plus - delta) < 1e-10
assert abs(root_minus + delta) < 1e-10
assert abs(np.cos(root_plus) - 2 * a * b / (a**2 + b**2)) < 1e-12

# The shared lines must be the two cell diagonals.
for root, expected in ((root_minus, [1, 1]), (root_plus, [1, -1])):
    null_vector = np.linalg.svd(rotation(root) @ U2 - U1)[2][-1]
    overlap = abs(null_vector @ np.array(expected)) / np.sqrt(2)
    assert abs(overlap - 1) < 1e-10

# Lattice points on the wall coincide after rotation, and not before it.
R = rotation(root_minus)
steps = np.arange(-5, 6)
points1 = np.outer(steps, U1 @ np.ones(2))
points2 = np.outer(steps, R @ U2 @ np.ones(2))
unrotated = np.outer(steps, U2 @ np.ones(2))
assert np.max(abs(points1 - points2)) < 1e-8
assert np.max(abs(points1 - unrotated)) > 0.5

# Angles between actual edge vectors across the shared diagonal.
long1, short1 = U1[:, 0], U1[:, 1]
short2, long2 = R @ U2[:, 0], R @ U2[:, 1]
long_angle = angle_between(long1, long2)
short_angle = angle_between(short1, short2)
assert abs(long_angle - (np.pi / 2 - delta)) < 1e-10
assert abs(short_angle - (np.pi / 2 + delta)) < 1e-10
assert abs(long_angle - 2 * np.arctan(b / a)) < 1e-10

# The map between variants is a simple shear that leaves the wall unchanged.
twin_map = R @ U2 @ np.linalg.inv(U1)
singular_values = np.linalg.svd(twin_map - np.eye(2), compute_uv=False)
shear = a / b - b / a
assert singular_values[1] < 1e-10
assert abs(singular_values[0] - shear) < 1e-10
assert abs(singular_values[0] - 2 * np.tan(root_plus)) < 1e-9
assert abs(np.linalg.det(twin_map) - 1) < 1e-12

# Head-to-tail polarization along the short edges carries no wall charge.
diagonal = U1 @ np.ones(2)
diagonal_length = np.linalg.norm(diagonal)
normal = np.array([-diagonal[1], diagonal[0]]) / diagonal_length
polar1, polar2 = short1 / b, -short2 / b
normal_part = polar1 @ normal
assert abs(normal_part - polar2 @ normal) < 1e-10
polar2_unrotated = np.array([-1.0, 0.0])
normal_jump_unrotated = abs(normal_part - polar2_unrotated @ normal)
assert normal_jump_unrotated > 0.01
polar_turn = angle_between(polar1, polar2)
assert abs(polar_turn - (np.pi / 2 - delta)) < 1e-10

# Response of the angle to a small strain difference, by finite difference.
h = 1e-5
slope = (departure(a * (1 + h), b) - departure(a * (1 - h), b)) / (2 * h)
slope_b = (departure(a, b * (1 + h)) - departure(a, b * (1 - h))) / (2 * h)
assert abs(slope - np.cos(delta)) < 1e-7
assert abs(slope_b + np.cos(delta)) < 1e-7

small_angle = 2 * (a - b) / (a + b)
assert abs(small_angle - delta) < 1e-5

# Neglected effects; all inputs below are rough round values. The contrast of
# the Young moduli and the sign of the piezo difference are assumptions, not
# established for hafnia. Shear of the cells by the field is left out.
rounding = 0.005                    # angstrom, each edge
delta_low = departure(a - rounding, b + rounding)
delta_high = departure(a + rounding, b - rounding)
expansion_difference = 5e-6         # 1/K
heating_use, heating_anneal = 60.0, 480.0    # K
film_stress = 3.0                   # GPa, equal along both edges
young_a, young_b = 200.0, 250.0     # GPa
piezo_difference = 5.0              # pm/V, polar minus long-edge coefficient
field = 3.0                         # MV/cm along the wall normal


def angle_change(strain_difference):
    return departure(a * (1 + strain_difference), b) - delta


change_use = angle_change(expansion_difference * heating_use)
change_anneal = angle_change(expansion_difference * heating_anneal)
stress_strain = film_stress * (1 / young_a - 1 / young_b)
change_stress = angle_change(stress_strain)
field_strain = piezo_difference * 1e-12 * field * 1e8 * normal_part
change_field = abs(angle_change(-field_strain))

# Rotation forbidden: equal sharing of strain makes both cells square.
third_edge = 5.04                   # angstrom
shear_modulus = 90.0                # GPa, isotropic; may be about 1.5 times larger for this strain
formula_units = 4
square_edge = (a + b) / 2
strain_a, strain_b = square_edge / a - 1, square_edge / b - 1
energy_density = shear_modulus * 1e9 * (strain_a**2 + strain_b**2)
assert abs(energy_density / (0.5 * shear_modulus * 1e9 * delta**2) - 1) < 0.01
volume = a * b * third_edge * 1e-30 / formula_units
clamping_energy = energy_density * volume / elementary_charge * 1000
clamping_stress = shear_modulus * (strain_b - strain_a)

domain_width = 10.0                 # nm
offset = domain_width * np.tan(delta)

print(f"long edge a = {a:.2f} angstrom")
print(f"short edge b = {b:.2f} angstrom")
print(f"edge difference a-b = {a-b:.2f} angstrom")
print(f"edge sum a+b = {a+b:.2f} angstrom")
print(f"ratio (a-b)/(a+b) = {(a-b)/(a+b):.6f}")
print(f"ratio a/b = {a/b:.5f}")
print(f"cell diagonal = {diagonal_length:.4f} angstrom")
print(f"long edge to diagonal = {deg(np.arctan(b/a)):.4f} degree")
print(f"short edge to diagonal = {deg(np.arctan(a/b)):.4f} degree")
print(f"half departure, one cell = {deg(delta/2):.4f} degree")
print(f"departure delta = {deg(delta):.4f} degree")
print(f"departure delta = {delta:.6f} rad")
print(f"small-angle value = {deg(small_angle):.4f} degree")
print(f"delta from compatibility root = {deg(root_plus):.4f} degree")
print(f"cos(delta) = {np.cos(delta):.6f}")
print(f"angle between long edges = {deg(long_angle):.4f} degree")
print(f"angle between short edges = {deg(short_angle):.4f} degree")
print(f"head-to-tail polarization turn = {deg(polar_turn):.4f} degree")
print(f"normal part of unit polarization = {normal_part:.4f}")
print(f"its jump without rotation = {normal_jump_unrotated:.4f}")
print(f"twinning shear = {shear:.5f}")
print(f"domain width = {domain_width:.0f} nm")
print(f"sideways offset over it = {offset:.3f} nm")
print(f"rounding of each edge = {rounding:.3f} angstrom")
print(f"lowest delta from rounding = {deg(delta_low):.3f} degree")
print(f"highest delta from rounding = {deg(delta_high):.3f} degree")
print(f"expansion difference = {expansion_difference:.1e} 1/K")
print(f"heating in use = {heating_use:.0f} K")
print(f"angle change in use = {deg(change_use):.3f} degree")
print(f"heating in anneal = {heating_anneal:.0f} K")
print(f"angle change in anneal = {deg(change_anneal):.3f} degree")
print(f"film stress = {film_stress:.1f} GPa")
print(f"Young moduli a, b = {young_a:.0f}, {young_b:.0f} GPa")
print(f"strain difference by stress = {100*stress_strain:.2f} percent")
print(f"angle change by stress = {deg(change_stress):.3f} degree")
print(f"field along wall normal = {field:.1f} MV/cm")
print(f"piezo coefficient difference = {piezo_difference:.1f} pm/V")
print(f"strain difference by field = {100*field_strain:.3f} percent")
print(f"angle change by field, edge strain only, size = {deg(change_field):.3f} degree")
print(f"third edge = {third_edge:.2f} angstrom")
print(f"formula units per cell = {formula_units}")
print(f"shear modulus = {shear_modulus:.0f} GPa")
print(f"square edge if clamped = {square_edge:.3f} angstrom")
print(f"clamped strain along a = {100*strain_a:.2f} percent")
print(f"clamped strain along b = {100*strain_b:.2f} percent")
print(f"clamped shear stress scale = {clamping_stress:.2f} GPa")
print(f"clamped energy density = {energy_density/1e6:.1f} MJ/m3")
print(f"clamped energy = {clamping_energy:.1f} meV per formula unit")
print("no test failed")
```

Running it gives:

```
long edge a = 5.24 angstrom
short edge b = 5.06 angstrom
edge difference a-b = 0.18 angstrom
edge sum a+b = 10.30 angstrom
ratio (a-b)/(a+b) = 0.017476
ratio a/b = 1.03557
cell diagonal = 7.2843 angstrom
long edge to diagonal = 43.9988 degree
short edge to diagonal = 46.0012 degree
half departure, one cell = 1.0012 degree
departure delta = 2.0024 degree
departure delta = 0.034948 rad
small-angle value = 2.0026 degree
delta from compatibility root = 2.0024 degree
cos(delta) = 0.999389
angle between long edges = 87.9976 degree
angle between short edges = 92.0024 degree
head-to-tail polarization turn = 87.9976 degree
normal part of unit polarization = 0.7194
its jump without rotation = 0.0247
twinning shear = 0.06992
domain width = 10 nm
sideways offset over it = 0.350 nm
rounding of each edge = 0.005 angstrom
lowest delta from rounding = 1.891 degree
highest delta from rounding = 2.114 degree
expansion difference = 5.0e-06 1/K
heating in use = 60 K
angle change in use = 0.017 degree
heating in anneal = 480 K
angle change in anneal = 0.137 degree
film stress = 3.0 GPa
Young moduli a, b = 200, 250 GPa
strain difference by stress = 0.30 percent
angle change by stress = 0.172 degree
field along wall normal = 3.0 MV/cm
piezo coefficient difference = 5.0 pm/V
strain difference by field = 0.108 percent
angle change by field, edge strain only, size = 0.062 degree
third edge = 5.04 angstrom
formula units per cell = 4
shear modulus = 90 GPa
square edge if clamped = 5.150 angstrom
clamped strain along a = -1.72 percent
clamped strain along b = 1.78 percent
clamped shear stress scale = 3.15 GPa
clamped energy density = 55.0 MJ/m3
clamped energy = 11.5 meV per formula unit
no test failed
```
